# Hunt–Goddard improved virtual orbitals, one-hole CIS and the Rydberg series: test program

The molecular numbers use the small basis 6-31G, so they illustrate the point and are not converged values.

```python
"""
Result under test: improved virtual orbitals (IVOs), the eigenfunctions of
    Q (F - J_k + c K_k) Q,   c = 2 for singlets, c = 0 for triplets,
diagonalize CIS restricted to the hole k, with excitation energy
omega = eps_IVO - eps_k, and in a neutral atom they form a Rydberg series
    eps_n = -1 / (2 (n - delta_n)^2).
F: closed-shell Fock operator; J_k, K_k: Coulomb and exchange operators of one
electron in occupied orbital k; Q: projector onto the virtual orbitals;
delta_n: quantum defect. Hartree atomic units are used throughout.
Part 1 uses explicit determinants of BH; part 2 uses a radial grid for Be.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_legendre, roots_jacobi
from pyscf import ao2mo, gto, scf, tdscf
from pyscf.fci import addons, direct_spin1

HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------------------------------------------------------------- part 1: BH
bond = 2.3
mol = gto.M(atom=f"B 0 0 0; H 0 0 {bond}", unit="Bohr", basis="6-31g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.conv_tol_grad = 1e-8
mf.kernel()
assert mf.converged
mo = mf.mo_coeff
norb = mo.shape[1]
nocc = mol.nelectron // 2
nelec = (nocc, nocc)
virtual = mo[:, nocc:]
h_mo = mo.T @ mf.get_hcore() @ mo
eri_mo = ao2mo.kernel(mol, mo)
fock_ao = mf.get_fock()
e0 = mf.e_tot - mol.energy_nuc()


def apply_hamiltonian(vector, electrons):
    """Electronic Hamiltonian acting on a vector of determinants."""
    h2 = direct_spin1.absorb_h1e(h_mo, eri_mo, norb, electrons, 0.5)
    return direct_spin1.contract_2e(h2, vector, norb, electrons)


ndet = addons.cistring.num_strings(norb, nocc)
reference = np.zeros((ndet, ndet))
reference[0, 0] = 1.0
assert abs(np.vdot(reference, apply_hamiltonian(reference, nelec)) - e0) < 1e-8

worst_block = worst_root = worst_ion = worst_brillouin = 0.0
for k in range(nocc):
    ion = addons.des_a(reference, norb, nelec, k)
    ion_electrons = (nocc - 1, nocc)
    e_ion = np.vdot(ion, apply_hamiltonian(ion, ion_electrons))
    worst_ion = max(worst_ion, abs(e_ion - (e0 - mf.mo_energy[k])))
    ion_beta = addons.des_b(reference, norb, nelec, k)
    alpha = [addons.cre_a(ion, norb, ion_electrons, a) for a in range(nocc, norb)]
    beta = [addons.cre_b(ion_beta, norb, (nocc, nocc - 1), a)
            for a in range(nocc, norb)]
    h_alpha = [apply_hamiltonian(v, nelec) for v in alpha]
    same = np.array([[np.vdot(u, hv) for hv in h_alpha] for u in alpha])
    cross = np.array([[np.vdot(u, hv) for hv in h_alpha] for u in beta])
    worst_brillouin = max(worst_brillouin,
                          max(abs(np.vdot(reference, hv)) for hv in h_alpha))
    j_ao, k_ao = mf.get_jk(mol, np.outer(mo[:, k], mo[:, k]))
    f_v = virtual.T @ fock_ao @ virtual
    j_v = virtual.T @ j_ao @ virtual
    k_v = virtual.T @ k_ao @ virtual
    ion_field = f_v - j_v + k_v + (e0 - mf.mo_energy[k]) * np.eye(norb - nocc)
    worst_block = max(worst_block, np.abs(same - ion_field).max(),
                      np.abs(cross - k_v).max())
    for sign, c in ((1, 2), (-1, 0)):
        cis_roots = np.linalg.eigvalsh(same + sign * cross) - e0
        ivo_roots = np.linalg.eigvalsh(f_v - j_v + c * k_v) - mf.mo_energy[k]
        worst_root = max(worst_root, np.abs(cis_roots - ivo_roots).max())
        if k == nocc - 1 and c == 2:
            bh_cis, bh_ivo = cis_roots[0], ivo_roots[0]
assert max(worst_ion, worst_block, worst_root, worst_brillouin) < 1e-6

# ---------------------------------------------------------------- part 2: Be
Z = 4
ORDER = 200        # polynomial order of the Gauss-Lobatto grid
SCALE = 20.0       # half of the grid points lie roughly inside this radius


def solve_atom(r_max):
    """Restricted HF for 1s2 2s2 with radial functions vanishing at r_max."""
    x = np.concatenate(([-1.0], roots_jacobi(ORDER - 1, 1, 1)[0], [1.0]))
    p = eval_legendre(ORDER, x)
    w = 2 / (ORDER * (ORDER + 1) * p**2)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    deriv = p[:, None] / p[None, :] / gap
    np.fill_diagonal(deriv, 0.0)
    deriv -= np.diag(deriv.sum(axis=1))
    shift = 2 * SCALE / r_max
    r_all = SCALE * (1 + x) / (1 - x + shift)
    jac = SCALE * (2 + shift) / (1 - x + shift)**2
    stiff = ((deriv.T * (w / jac)) @ deriv)[1:-1, 1:-1]
    r, weight = r_all[1:-1], (w * jac)[1:-1]
    root_w = np.sqrt(weight)
    stiff = stiff / np.outer(root_w, root_w)
    stiff = (stiff + stiff.T) / 2
    kinetic, repulsion = [], []
    for l in (0, 1):
        radial = stiff + np.diag(l * (l + 1) / r**2)
        kinetic.append(radial / 2)
        d = 1 / np.sqrt(np.diag(radial))      # unit diagonal: stable inverse
        green = np.linalg.inv(radial * np.outer(d, d)) * np.outer(d, d)
        green = (2 * l + 1) * green / np.outer(r * root_w, r * root_w)
        green += np.outer(r**l, r**l) / r_max**(2 * l + 1)
        repulsion.append((green + green.T) / 2)

    def coulomb(u, v):
        return np.diag(repulsion[0] @ (u * v))

    def exchange(u, v, l):
        return u[:, None] * repulsion[l] * v[None, :] / (2 * l + 1)

    def fock(occ, l):
        f = kinetic[l] - np.diag(Z / r)
        for u in occ.T:
            f = f + 2 * coulomb(u, u) - exchange(u, u, l)
        return f

    f = kinetic[0] - np.diag(Z / r)
    occ = eigh(f)[1][:, :2]
    f = fock(occ, 0)
    for _ in range(70):
        occ = eigh(f)[1][:, :2]
        f = 0.5 * f + 0.5 * fock(occ, 0)
    focks = [fock(occ, 0), fock(occ, 1)]
    e_s, c_s = eigh(focks[0])
    e_p, c_p = eigh(focks[1])
    assert np.abs(np.abs(np.diag(occ.T @ c_s[:, :2])) - 1).max() < 1e-9
    occ = c_s[:, :2]
    core = kinetic[0] - np.diag(Z / r)
    energy = np.trace(occ.T @ core @ occ) + e_s[:2].sum()
    return SimpleNamespace(r=r, root_w=root_w, occ=occ, eps=e_s[:2], fock=focks,
                           virt=[c_s[:, 2:], c_p], e_virt=[e_s[2:], e_p],
                           coulomb=coulomb, exchange=exchange, energy=energy)


def ivo_operator(atom, l, c):
    u = atom.occ[:, 1]
    return atom.fock[l] - atom.coulomb(u, u) + c * atom.exchange(u, u, l)


def ivo(atom, l, c):
    v = atom.virt[l]
    e, coeff = eigh(v.T @ ivo_operator(atom, l, c) @ v)
    return e, v @ coeff


def full_cis(atom, l, c):
    """CIS roots with both holes, 1s and 2s, in the channel l."""
    v = atom.virt[l]
    rows = []
    for i in range(2):
        row = []
        for j in range(2):
            u, t = atom.occ[:, i], atom.occ[:, j]
            m = -atom.coulomb(u, t) + c * atom.exchange(u, t, l)
            if i == j:
                m = m + atom.fock[l] - atom.eps[i] * np.eye(len(u))
            row.append(v.T @ m @ v)
        rows.append(row)
    return np.linalg.eigvalsh(np.block(rows))


R_SMALL, R_LARGE = 300.0, 600.0
small, large = solve_atom(R_SMALL), solve_atom(R_LARGE)
eps_hole = large.eps[1]
assert abs(small.energy - large.energy) < 1e-6

# Gaussian-basis HF and CIS as an independent check of the radial code
basis = [[0, [0.02 * 2.2**i, 1.0]] for i in range(18)]
basis += [[1, [0.01 * 2.2**i, 1.0]] for i in range(12)]
be = gto.M(atom="Be 0 0 0", basis={"Be": basis}, verbose=0)
be_mf = scf.RHF(be)
be_mf.conv_tol = 1e-11
be_mf.kernel()
assert be_mf.converged and abs(be_mf.e_tot - large.energy) < 1e-4
gauss = {}
for c in (2, 0):
    td = tdscf.TDA(be_mf)
    td.singlet = c == 2
    td.nstates = 3
    td.kernel()
    gauss[c] = td.e[0]
    assert abs(gauss[c] - full_cis(large, 1, c)[0]) < 2e-4

# IVO energies, quantum defects, and the prediction of n = 10 from n = 8, 9
N_TOP = 10
levels, defects, limits = {}, {}, {}
for l, first in ((0, 3), (1, 2)):
    for c in (2, 0):
        e = ivo(large, l, c)[0]
        ns = np.arange(first, N_TOP + 1)
        e_n = e[:len(ns)]
        assert np.all(e_n < 0)
        delta = ns - 1 / np.sqrt(-2 * e_n)
        slope = (delta[-2] - delta[-3]) / (-2 * e_n[-2] + 2 * e_n[-3])
        intercept = delta[-2] + 2 * slope * e_n[-2]
        guess = delta[-2]
        for _ in range(50):
            guess = intercept + slope / (N_TOP - guess)**2
        assert abs(guess - delta[-1]) < 2e-4
        levels[l, c] = dict(zip(ns, e_n))
        defects[l, c] = dict(zip(ns, delta))
        limits[l, c] = intercept

# full CIS cannot lie above the one-hole result
full_shift = {}
for l in (0, 1):
    one_hole = ivo(large, l, 2)[0] - eps_hole
    both = full_cis(large, l, 2)
    assert np.all(both[:8] <= one_hole[:8] + 1e-8)
    full_shift[l] = both[0] - one_hole[0]

# HF virtuals follow the box; IVOs do not, and more become bound
for l in (0, 1):
    assert small.e_virt[l][0] > 0 and large.e_virt[l][0] > 0
    assert 3 < small.e_virt[l][0] / large.e_virt[l][0] < 6
    assert np.abs(ivo(small, l, 2)[0][:3] - ivo(large, l, 2)[0][:3]).max() < 1e-6
bound_small = int(np.sum(ivo(small, 0, 2)[0] < 0))
bound_large = int(np.sum(ivo(large, 0, 2)[0] < 0))
coulomb_growth = (np.sqrt(8 * R_LARGE) - np.sqrt(8 * R_SMALL)) / np.pi
assert abs(bound_large - bound_small - coulomb_growth) < 1.01
ivo_2p = ivo(large, 1, 2)[1][:, 0]
mean_r_ivo = np.sum(ivo_2p**2 * large.r)
mean_r_hf = np.sum(large.virt[1][:, 0]**2 * large.r)

# net charge seen outside the atom: r times the direct potential
far = np.argmin(abs(large.r - 20))
direct = -Z / large.r + 2 * sum(np.diag(large.coulomb(u, u)) for u in large.occ.T)
hole_j = np.diag(large.coulomb(large.occ[:, 1], large.occ[:, 1]))
tail_hf = large.r[far] * direct[far]
tail_ivo = large.r[far] * (direct - hole_j)[far]
assert abs(tail_hf) < 1e-5 and abs(tail_ivo + 1) < 1e-5

# disjoint trial functions sin^2(pi (r-a)/a) on [a, 2a], made orthogonal to 1s, 2s
starts = np.array([20.0, 40.0, 80.0, 160.0])
C = 8 / 3 * quad(lambda t: np.sin(np.pi * (t - 1))**4 / t, 1, 2)[0]
trial = []
for a in starts:
    inside = (large.r > a) & (large.r < 2 * a)
    vec = large.root_w * np.where(inside, np.sin(np.pi * (large.r - a) / a)**2, 0)
    vec = vec - large.occ @ (large.occ.T @ vec)
    trial.append(vec / np.linalg.norm(vec))
trial = np.array(trial).T
trial_matrix = trial.T @ ivo_operator(large, 0, 2) @ trial
trial_formula = 2 * np.pi**2 / (3 * starts**2) - C / starts
assert np.abs(np.diag(trial_matrix) / trial_formula - 1).max() < 0.02
assert np.linalg.eigvalsh(trial_matrix).max() < 0
assert np.all(np.diag(trial.T @ large.fock[0] @ trial) > 0)

# ------------------------------------------------------------------- output
print(f"BH bond length: {bond:.1f} bohr; basis 6-31G; holes tested: {nocc}")
print(f"BH lowest singlet, highest hole, determinants: {bh_cis:.8f} hartree")
print(f"BH lowest singlet, highest hole, IVO: {bh_ivo:.8f} hartree")
print(f"BH largest root difference, all holes and spins: {worst_root:.1e} hartree")
print(f"BH largest frozen-ion energy difference: {worst_ion:.1e} hartree")
print(f"BH largest coupling to HF determinant: {worst_brillouin:.1e} hartree")
print(f"Be box radii: {R_SMALL:.0f} and {R_LARGE:.0f} bohr")
print(f"Be HF energy, radial grid: {large.energy:.6f} hartree")
print(f"Be HF energy, Gaussian basis: {be_mf.e_tot:.6f} hartree")
print(f"Be 1s and 2s energies: {large.eps[0]:.6f}, {eps_hole:.6f} hartree")
print(f"Be series limit -eps_2s: {-eps_hole:.6f} hartree = "
      f"{-eps_hole * HARTREE_EV:.3f} eV")
print(f"r*V_direct at r = {large.r[far]:.2f} bohr: HF {abs(tail_hf):.5f} (magnitude), "
      f"IVO {tail_ivo:.5f} (hartree bohr)")
print("Singlet IVOs of Be, 2s hole: energy, excitation (hartree), quantum defect")
for l, letter in ((0, "s"), (1, "p")):
    for n, e in levels[l, 2].items():
        print(f"  {n}{letter}: {e:.6f}  {e - eps_hole:.6f}  {defects[l, 2][n]:.4f}")
for l, letter in ((0, "s"), (1, "p")):
    print(f"Limiting defect, {letter}: singlet {limits[l, 2]:.4f}, "
          f"triplet {limits[l, 0]:.4f}")
for l, name in ((0, "3s"), (1, "2p")):
    omega = levels[l, 2][int(name[0])] - eps_hole
    print(f"2s->{name} singlet, one hole: {omega:.6f} hartree = "
          f"{omega * HARTREE_EV:.3f} eV")
    print(f"  change on adding the 1s hole: {full_shift[l]:.2e} hartree")
print(f"2s->2p triplet, one hole: {levels[1, 0][2] - eps_hole:.6f} hartree")
for c, name in ((2, "singlet"), (0, "triplet")):
    print(f"2s->2p {name}, full CIS: grid {full_cis(large, 1, c)[0]:.6f}, "
          f"Gaussian {gauss[c]:.6f} hartree")
for l, letter in ((0, "s"), (1, "p")):
    print(f"Lowest HF virtual {letter}, small and large box: "
          f"{small.e_virt[l][0]:.3e}, {large.e_virt[l][0]:.3e} hartree")
print(f"Bound singlet s IVOs, small and large box: {bound_small}, {bound_large}")
print(f"Coulomb estimate of the increase: {coulomb_growth:.2f}")
print(f"Mean radius, large box: 2p IVO {mean_r_ivo:.2f}, "
      f"lowest HF virtual p {mean_r_hf:.1f} bohr")
print(f"Trial-function constant C: {C:.5f}")
for a, e, f in zip(starts, np.diag(trial_matrix), trial_formula):
    print(f"Trial on [{a:.0f}, {2 * a:.0f}] bohr: grid {e:.6f}, formula {f:.6f} hartree")
print(f"Highest root of trial matrix: {np.linalg.eigvalsh(trial_matrix)[-1]:.6f} hartree")
print("every check passed")
```

It prints:

```
BH bond length: 2.3 bohr; basis 6-31G; holes tested: 3
BH lowest singlet, highest hole, determinants: 0.11311670 hartree
BH lowest singlet, highest hole, IVO: 0.11311670 hartree
BH largest root difference, all holes and spins: 2.2e-10 hartree
BH largest frozen-ion energy difference: 2.2e-10 hartree
BH largest coupling to HF determinant: 4.7e-10 hartree
Be box radii: 300 and 600 bohr
Be HF energy, radial grid: -14.573023 hartree
Be HF energy, Gaussian basis: -14.572999 hartree
Be 1s and 2s energies: -4.732670, -0.309270 hartree
Be series limit -eps_2s: 0.309270 hartree = 8.416 eV
r*V_direct at r = 19.92 bohr: HF 0.00000 (magnitude), IVO -1.00000 (hartree bohr)
Singlet IVOs of Be, 2s hole: energy, excitation (hartree), quantum defect
  3s: -0.083952  0.225317  0.5596
  4s: -0.042282  0.266988  0.5612
  5s: -0.025388  0.283882  0.5622
  6s: -0.016912  0.292357  0.5627
  7s: -0.012067  0.297203  0.5630
  8s: -0.009041  0.300229  0.5632
  9s: -0.007025  0.302245  0.5633
  10s: -0.005615  0.303655  0.5634
  2p: -0.123143  0.186127  -0.0150
  3p: -0.060302  0.248967  0.1205
  4p: -0.033733  0.275537  0.1500
  5p: -0.021347  0.287922  0.1604
  6p: -0.014687  0.294583  0.1652
  7p: -0.010712  0.298558  0.1679
  8p: -0.008155  0.301115  0.1696
  9p: -0.006414  0.302856  0.1707
  10p: -0.005176  0.304094  0.1715
Limiting defect, s: singlet 0.5637, triplet 0.7572
Limiting defect, p: singlet 0.1748, triplet 0.3463
2s->3s singlet, one hole: 0.225317 hartree = 6.131 eV
  change on adding the 1s hole: -1.14e-06 hartree
2s->2p singlet, one hole: 0.186127 hartree = 5.065 eV
  change on adding the 1s hole: -6.28e-04 hartree
2s->2p triplet, one hole: 0.062455 hartree
2s->2p singlet, full CIS: grid 0.185499, Gaussian 0.185499 hartree
2s->2p triplet, full CIS: grid 0.062424, Gaussian 0.062424 hartree
Lowest HF virtual s, small and large box: 5.624e-05, 1.388e-05 hartree
Lowest HF virtual p, small and large box: 1.122e-04, 2.804e-05 hartree
Bound singlet s IVOs, small and large box: 13, 20
Coulomb estimate of the increase: 6.46
Mean radius, large box: 2p IVO 4.41, lowest HF virtual p 355.0 bohr
Trial-function constant C: 0.67274
Trial on [20, 40] bohr: grid -0.017191, formula -0.017188 hartree
Trial on [40, 80] bohr: grid -0.012705, formula -0.012706 hartree
Trial on [80, 160] bohr: grid -0.007381, formula -0.007381 hartree
Trial on [160, 320] bohr: grid -0.003948, formula -0.003948 hartree
Highest root of trial matrix: -0.003948 hartree
every check passed
```
